\section*{Distributed border traps and the frequency dispersion of accumulation capacitance}

\section*{The problem}

A metal--oxide--semiconductor capacitor is held in accumulation, so that a dense layer of electrons lies against the oxide. The oxide has thickness $t$ and permittivity $\varepsilon$. It contains electron traps of density $N$ per unit volume and energy, called border traps because they exchange electrons with the semiconductor by tunnelling. Let $x$ run from the semiconductor interface ($x=0$) to the gate ($x=t$). A small voltage with time factor $e^{+j\omega t'}$, where $t'$ is time, is added to the dc bias.

The derivation rests on the following assumptions; part (g) sizes the effect of several of them:
\begin{itemize}
\item $N$ is uniform in depth and over the energies that respond;
\item the traps exchange electrons with the semiconductor alone, not with the gate or with each other;
\item the tunnel barrier is flat, and capture times do not depend on trap energy;
\item the semiconductor responds instantly, with a real capacitance $C_s$ per area, and its Fermi level $E_F$ follows the grounded back contact.
\end{itemize}
All admittances, capacitances and charges are per unit area. The amplitude $\phi(x)$ is the ac potential relative to the back contact, with $q|\phi|\ll kT$; $q>0$ is the elementary charge.

\section*{(a) How does the capture time depend on depth?}

\textit{Find the capture time $\tau(x)$ for a barrier of height $\phi_B$ above the electron energy and tunnelling mass $m$.}

Inside the barrier the wave function obeys $-(\hbar^2/2m)\psi''+\phi_B\psi=0$. The solution that decays into the oxide is $\psi\propto e^{-\kappa x}$ with $\kappa=\sqrt{2m\phi_B}/\hbar$. The capture rate is taken proportional to the electron density at the trap, $|\psi|^2\propto e^{-2\kappa x}$, so
\begin{equation}
\tau(x)=\tau_0e^{2\kappa x},\qquad \tau_0=\frac{1}{n_s\sigma v}. \label{tau}
\end{equation}
Here $n_s$ is the electron density at the interface, $\sigma$ a capture cross-section and $v$ a mean speed. Only $\tau_0$ enters below, so it may be treated as one measured parameter. Equal steps in depth multiply the time by equal factors.

\section*{(b) What charge do the traps at one depth store?}

\textit{Write the rate equation for the occupancy $f$ of a level $E$, linearize it, and sum over energy.}

Let $a=1/\tau$ be the capture rate into an empty trap. The ac potential shifts the level to $E-q\phi$. Detailed balance fixes the ratio of emission to capture as $r=\exp[(E-E_F-q\phi)/kT]$, whatever the statistics of the electron gas. Hence
\begin{equation}
\frac{df}{dt'}=a\left[(1-f)-fr\right].
\end{equation}
In the steady state $1-f_0=f_0r_0$, so $f_0=1/(1+r_0)$. The signal may modulate $a$ too, since it changes the electron density. To first order,
\begin{equation}
j\omega\,\delta f=\delta a\left[(1-f_0)-f_0r_0\right]-a(1+r_0)\,\delta f-af_0\,\delta r .
\end{equation}
The first bracket vanishes, so the modulation of $a$ drops out. With $1+r_0=1/f_0$, $\delta r=-r_0q\phi/kT$ and $f_0r_0=1-f_0$, this becomes
\begin{equation}
j\omega\,\delta f=-\frac{\delta f}{\tau f_0}+\frac{1-f_0}{\tau}\frac{q\phi}{kT}
\;\Rightarrow\;
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\frac{q\phi}{kT}. \label{df}
\end{equation}
The drive is the potential at the trap itself. As a test, the nonlinear rate equation was integrated in time for $\omega\tau=1.5$, a level $0.8\,kT$ above $E_F$, a drive of $10^{-3}kT/q$ and a $0.5\%$ modulation of $a$. The ratio $\delta f/(q\phi/kT)$ came out as $0.17587-0.08179j$, the value given by \eqref{df}.

The extra trap charge density is $\rho=-qN\int\delta f\,dE$. Since $f_0(1-f_0)\,dE/kT=-df_0$, and $f_0$ falls from 1 to 0 as $E$ rises,
\begin{equation}
\rho=-q^2N\phi\int_0^1\frac{df_0}{1+j\omega\tau f_0}=-q^2N\,g(\omega\tau)\,\phi,\qquad
g(z)=\frac{\ln(1+jz)}{jz}. \label{rho}
\end{equation}
Using $\ln(1+jz)=\tfrac12\ln(1+z^2)+j\arctan z$,
\begin{equation}
g(z)=\frac{\arctan z}{z}-j\,\frac{\ln(1+z^2)}{2z}. \label{gparts}
\end{equation}
Fast traps ($z\ll1$) give $g\to1$ and store the full charge $q^2N\phi$ per volume. Slow traps ($z\gg1$) give $g\to0$. The imaginary part is the loss from electrons that arrive late.

\section*{(c) What equation does the admittance obey?}

\textit{Let $Y(x)$ be the admittance seen by a gate placed at $x$, with only the traps below $x$ present. Derive a first-order equation for $Y$.}

Poisson's equation $\varepsilon\phi''=-\rho$ gives
\begin{equation}
\varepsilon\phi''=q^2N\,g(\omega\tau(x))\,\phi . \label{poisson}
\end{equation}
At the interface the semiconductor holds the charge $-C_s\phi(0)$, so Gauss's law requires $\varepsilon\phi'(0)=C_s\phi(0)$. Both relations are linear and homogeneous. Moving the gate therefore rescales $\phi$ below it but leaves its shape alone. A gate at $x$ carries the charge $\varepsilon\phi'(x)$ at potential $\phi(x)$, and no tunnel current reaches it. Thus
\begin{equation}
Y(x)=j\omega\tilde C(x),\qquad \tilde C(x)=\varepsilon\phi'(x)/\phi(x). \label{Cdef}
\end{equation}
Differentiating the quotient and inserting \eqref{poisson},
\begin{equation}
\frac{d\tilde C}{dx}=\frac{\varepsilon\phi''}{\phi}-\varepsilon\left(\frac{\phi'}{\phi}\right)^2
=q^2N\,g-\frac{\tilde C^2}{\varepsilon}. \label{ric}
\end{equation}
Multiply by $j\omega$. The last term becomes $j\omega\tilde C^2/\varepsilon=Y^2/(j\omega\varepsilon)$, and the trap term becomes $j\omega q^2N\ln(1+j\omega\tau)/(j\omega\tau)$. The distributed border-trap equation is therefore
\begin{equation}
\boxed{\;\frac{dY}{dx}=-\frac{Y^2}{j\omega\varepsilon}+\frac{q^2N\ln\!\left(1+j\omega\tau_0e^{2\kappa x}\right)}{\tau_0e^{2\kappa x}},\qquad Y(0)=j\omega C_s\;} \label{main}
\end{equation}
The first term adds a slice of oxide in series; the second adds the slice's traps in parallel. Without traps, \eqref{ric} reads $d(1/\tilde C)/dx=1/\varepsilon$, which is the usual series rule $1/\tilde C=1/C_s+x/\varepsilon$.

The measured quantities are the capacitance $C=\mathrm{Re}\,\tilde C(t)$ and the conductance $G=\mathrm{Re}\,Y(t)$, so that $G/\omega=-\mathrm{Im}\,\tilde C(t)$.

\section*{(d) How does a change in trap response reach the gate?}

\textit{Find the change of $\tilde C(t)$ caused by a small change $\delta g(x)$, and from it $\partial\tilde C/\partial\ln\omega$.}

Vary \eqref{ric} at fixed $C_s$ and use $\tilde C/\varepsilon=\phi'/\phi$:
\begin{equation}
\frac{d\,\delta\tilde C}{dx}+\frac{2\phi'}{\phi}\,\delta\tilde C=q^2N\,\delta g .
\end{equation}
Multiplied by $\phi^2$, the left side is $d(\phi^2\delta\tilde C)/dx$. Since $\delta\tilde C(0)=0$,
\begin{equation}
\delta\tilde C(t)=\int_0^tq^2N\,\delta g(x)\left[\frac{\phi(x)}{\phi(t)}\right]^2dx. \label{sens}
\end{equation}
The squared ratio has a plain origin. One factor is the share of the gate voltage that drives the trap; the other is the share of the trap's charge that is mirrored on the gate.

A change of frequency gives
\begin{equation}
\frac{\partial g}{\partial\ln\omega}=z\frac{dg}{dz}=\frac{1}{1+jz}-g(z),\qquad z=\omega\tau. \label{dg}
\end{equation}

\section*{(e) Which traps respond, and what are the slope and the loss?}

\textit{Show that the response has a narrow front in depth. Find its position, $dC/d\ln\omega$ and $G/\omega$ when $\omega\tau_0\ll1\ll\omega\tau(t)$.}

Frequency and depth enter $g$ only through
\begin{equation}
u=\ln z=\ln(\omega\tau_0)+2\kappa x .
\end{equation}
A change of $\ln\omega$ thus acts as a shift in depth: $\partial g/\partial\ln\omega=(1/2\kappa)\,\partial g/\partial x$. Inside the stated window $g$ falls from nearly 1 at the interface to nearly 0 at the gate. The real part of $-\partial g/\partial x$ is then a peak of unit area with a width of a few times $1/2\kappa$; the imaginary part changes sign and has almost no net area.

To locate it, compare $g$ with a step $H$ that equals 1 for $u<u_0$ and 0 beyond. Start from a small $z_1$, where both are 1. With $du=dz/z$, integration by parts gives
\begin{align}
\int_{z_1}^{\infty}\frac{\arctan z}{z^2}\,dz
&=\left[-\frac{\arctan z}{z}+\ln\frac{z}{\sqrt{1+z^2}}\right]_{z_1}^{\infty}
\to 1-\ln z_1,\\
\int_0^\infty\frac{\ln(1+z^2)}{2z^2}\,dz
&=\left[-\frac{\ln(1+z^2)}{2z}\right]_0^\infty+\int_0^\infty\frac{dz}{1+z^2}=\frac{\pi}{2}.
\end{align}
The step has area $u_0-\ln z_1$. The real areas agree if $u_0=1$, that is, $\omega\tau=e$. So
\begin{equation}
x_\omega=\frac{1-\ln(\omega\tau_0)}{2\kappa},\qquad
\int_{-\infty}^{\infty}(g-H)\,du=-\frac{j\pi}{2}. \label{front}
\end{equation}
Numerical quadrature of this integral gives $-1.57080j$.

If $\phi^2$ changes little across the front, it may be taken out of \eqref{sens} at $x_\omega$. The remaining integral is $-1/2\kappa$:
\begin{equation}
\frac{dC}{d\ln\omega}\simeq-\frac{q^2N}{2\kappa}\left[\frac{\phi(x_\omega)}{\phi(t)}\right]^2. \label{s1}
\end{equation}
Beyond the front the traps are nearly frozen, so $\phi$ is linear there, with slope $\phi'(t)=C\phi(t)/\varepsilon$ by \eqref{Cdef}. Hence $\phi(x_\omega)=\phi(t)-\phi'(t)(t-x_\omega)$, and
\begin{equation}
\boxed{\;\frac{dC}{d\ln\omega}\simeq-\frac{q^2N}{2\kappa}R^2,\qquad R=1-\frac{C\,(t-x_\omega)}{\varepsilon}\;} \label{slope}
\end{equation}
$C_s$ has dropped out in favour of the measured $C$, so the formula can be solved for $N$ if $\kappa$, $\tau_0$, $t$ and $\varepsilon$ are known.

For the loss, start from the sharp front $g=H$, for which $\tilde C$ is real, and restore $\delta g=g-H$ by \eqref{sens}. With $dx=du/2\kappa$ and \eqref{front}, $\delta\tilde C\simeq(q^2N/2\kappa)R^2(-j\pi/2)$. To this order the capacitance is that of the sharp front, and
\begin{equation}
\frac{G}{\omega}\simeq\frac{\pi}{2}\,\frac{q^2N}{2\kappa}R^2\simeq-\frac{\pi}{2}\frac{dC}{d\ln\omega}. \label{loss}
\end{equation}
In the window, dispersion and loss are thus two readings of the same traps. The ratio $\pi/2$ is not special to border traps: by causality it holds for any capacitance that varies slowly in $\ln\omega$, for instance from interface states with widely spread time constants. Agreement with $\pi/2$ therefore does not confirm the model. A ratio far from it points to added loss (leakage, series resistance) or to a dispersion that changes quickly with frequency.

\section*{(f) Why is the capacitance nearly logarithmic, and when is it not?}

\textit{Find $C(\omega)$ for weak trapping, estimate the drift of the slope, and give the limits outside the window.}

For few traps, $\phi$ keeps its trap-free shape, $\phi\propto d_s+x$ with $d_s=\varepsilon/C_s$. Filling the traps up to $x_\omega$ in \eqref{sens} gives
\begin{equation}
C\simeq\frac{\varepsilon}{d_s+t}+q^2N\,\frac{(d_s+x_\omega)^3-d_s^3}{3(d_s+t)^2}. \label{cubic}
\end{equation}
As $x_\omega$ is linear in $\ln\omega$, this is a cubic in $\ln\omega$, not a straight line. It looks straight because one decade moves the front by only $\Delta x=\ln10/2\kappa$, which is small beside $d_s+x_\omega$. The logarithm comes from the exponential spread of times in \eqref{tau}: each decade brings in a layer of equal thickness. Its weight grows slowly with depth, so the curve steepens towards low frequency.

For stronger trapping, differentiate $R$ in \eqref{slope}:
\begin{equation}
\frac{dR}{dx_\omega}=\frac{C}{\varepsilon}-\frac{t-x_\omega}{\varepsilon}\frac{dC}{dx_\omega},\qquad
\frac{dC}{dx_\omega}=-2\kappa\frac{dC}{d\ln\omega}>0. \label{drift}
\end{equation}
The slope changes by the fraction $2(dR/dx_\omega)\Delta x/R$ per decade.

The law ends on both sides. If $\omega\tau_0\gg1$, no trap follows and $C\to(1/C_s+t/\varepsilon)^{-1}$. If $\omega\tau(t)\ll1$, every trap follows, $g=1$, and \eqref{poisson} becomes $\phi''=k^2\phi$ with $k^2=q^2N/\varepsilon$. The solution that meets the interface condition is $\phi\propto\cosh kx+(C_s/\varepsilon k)\sinh kx$, whence
\begin{equation}
C\to\varepsilon k\,\frac{\tanh kt+C_s/\varepsilon k}{1+(C_s/\varepsilon k)\tanh kt}. \label{low}
\end{equation}

The law also needs traps spread in depth. If $N$ varies with $x$ it stays inside \eqref{sens}, and the slope follows $N(x_\omega)R^2$ when $N$ varies slowly over $1/2\kappa$. Traps at a single depth give a step in $C$. By \eqref{gparts}, their slope dies as $z^2$ below the step frequency and as $1/z$ above it.

\section*{(g) What are the numbers for an InP capacitor?}

\textit{Evaluate the theory for Al$_2$O$_3$ on n-type InP at 300 K between 1 kHz and 1 MHz, and size what it neglects.}

Rough typical values are taken: $t=5$ nm, relative permittivity 8.5, $\phi_B=2.3$ eV, $m=0.23\,m_0$, $\tau_0=10^{-10}$ s, $C_s=2.0\ \mu$F/cm$^2$ and $N=2\times10^{19}$ cm$^{-3}$eV$^{-1}$. They give $2\kappa=7.452$ nm$^{-1}$, $\varepsilon=7.526\ \mu$F\,cm$^{-2}$\,nm, $q^2N=0.3204\ \mu$F\,cm$^{-2}$\,nm$^{-1}$ and $q^2N/2\kappa=0.0430\ \mu$F/cm$^2$.

At 100 kHz, $\omega\tau_0=6.283\times10^{-5}$ and
\begin{equation}
x_\omega=\frac{1+9.675}{7.452}=1.432\ \text{nm},\qquad
R=1-\frac{0.9681\times3.568}{7.526}=0.541,
\end{equation}
where $C=0.9681\ \mu$F/cm$^2$ comes from integrating \eqref{main}. The slope is $-0.0430\times0.541^2=-0.0126\ \mu$F/cm$^2$ per unit of $\ln\omega$, or $-0.0290$ per decade, and $G/\omega=(\pi/2)\times0.0126=0.0198\ \mu$F/cm$^2$. The full equation gives $-0.0291$ and $0.0199$. Across the band it gives, with capacitances in $\mu$F/cm$^2$:
\begin{center}
\begin{tabular}{ccccc}
$f$ (Hz) & $x_\omega$ (nm) & $C$ & $dC/d\log_{10}f$ & $G/\omega$\\
$10^3$ & 2.050 & 1.0323 & $-0.0352$ & 0.0241\\
$10^4$ & 1.741 & 0.9986 & $-0.0320$ & 0.0219\\
$10^5$ & 1.432 & 0.9681 & $-0.0291$ & 0.0199\\
$10^6$ & 1.123 & 0.9403 & $-0.0265$ & 0.0181
\end{tabular}
\end{center}
An independent solution of \eqref{poisson}, with the trap energies summed one by one, gives the same $\tilde C$ at 100 kHz, $0.968091-0.019888j\ \mu$F/cm$^2$.

A straight line in $\log f$ fits the band with slope $-0.0306\ \mu$F/cm$^2$ per decade, which is 3.3\% of $C$ at 1 MHz. Its largest misfit is 2.2\% of the total drop. The local slope is nevertheless 1.33 times steeper at 1 kHz than at 1 MHz. Equation \eqref{drift} accounts for this. At 100 kHz, $dC/dx_\omega=7.452\times0.012645=0.0942$, so $dR/dx_\omega=0.1286-0.0447=0.084$ nm$^{-1}$. With $\Delta x=0.309$ nm the drift is $2\times0.084\times0.309/0.541\approx10\%$ per decade, as in the table.

The plateaus are $0.859$ and $1.603\ \mu$F/cm$^2$. In this model the lower-frequency one is out of reach, since $\tau(t)=1.5\times10^6$ s; in a real capacitor traps near the gate can exchange electrons with the metal instead, which changes this limit. If the same traps are kept only between 1.5 and 1.7 nm, the slope three decades below and above the central frequency of 29 kHz is $2\times10^{-5}$ and $2\times10^{-3}$ of its central value. For uniform traps the same ratios are 1.33 and 0.75.

Solving \eqref{slope} for $N$ with the simulated $C$ and slope at 100 kHz returns $2.009\times10^{19}$ cm$^{-3}$eV$^{-1}$, 0.4\% above the input. This is the error of the front approximation alone.

\paragraph{Beside a real capacitor.} The parameters are meant to lie in the usual range for such oxides, and a dispersion of a few per cent per decade is of the size that motivates the model; neither is a measurement on a given sample. Real devices break several assumptions. The changes below are in the slope at 100 kHz, each with the other parameters fixed.
\begin{itemize}
\item Traps near the gate exchange electrons with the metal. With the same $N$, $\kappa$ and $\tau_0$ there, the slope grows by 12\%.
\item A sheet density of $5\times10^{12}$ cm$^{-2}$ implies an oxide field of 1.06 MV/cm at the interface, well below a rough breakdown field of 7 MV/cm. Taken as uniform, it tilts the barrier and raises the slope by 4.5\%. The dc charge of the filled traps is left out here. If the traps are neutral at flat band, that charge is comparable with the sheet density and raises the field towards the gate by a factor of two or more, so this figure and the leakage estimate below are then on the low side.
\item The electrons are degenerate. An estimate with a single subband puts $E_F$ about $5.8\,kT$ above its edge; this is too high, because higher subbands also take electrons. Part (b) allows degeneracy as long as the capture time does not depend on trap energy, a condition that strictly elastic tunnelling would violate. Confinement matters through $C_s$: the same rough estimate gives $2.4\ \mu$F/cm$^2$ and lowers the slope by 9\%. The higher subbands, left out here, raise $C_s$ further, so this figure understates the effect. It hardly touches an $N$ drawn from \eqref{slope}, which uses the measured $C$ in place of $C_s$.
\item If capture needs a thermal energy of 0.1 eV, $\tau_0$ rises 48-fold and the front retreats by 0.52 nm. Since only $\omega\tau_0$ enters, this equals a shift of 1.7 decades, or a fall of about 15\% in slope at the drift found above.
\end{itemize}
The loss is more exposed than the capacitance. A series resistance of $3\times10^{-4}\ \Omega$\,cm$^2$ raises $G$ at 1 MHz by 9\%. The leakage conductance, estimated at fixed electron density and uniform field as $1.5\times10^{-7}$ S/cm$^2$, is of the order of a thousandth of the trap conductance at 1 kHz. A trap density drawn from such data is therefore uncertain by roughly 5 to 20 per cent from each of the gate-side traps, the tilt and a wrong $\tau_0$, unless these effects are modelled, and by more if $\kappa$ is poorly known, because $N$ is proportional to $\kappa$ at fixed $R$, and a larger $\kappa$ also lowers $R$. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
temperature 300 K, kT 0.02585 eV
oxide thickness 5.0 nm, relative permittivity 8.5
barrier 2.3 eV, tunnelling mass 0.23 m0
tau0 1.0e-10 s, trap density 2.0e+19 cm^-3 eV^-1
semiconductor capacitance C_s 2.00 uF/cm2
kappa 3.726 nm^-1, 2 kappa 7.452 nm^-1
density decay: diagonalized 7.3847, formula 7.3848 nm^-1
front shift per decade 0.309 nm
eps 7.526 uF/cm2*nm, eps/C_s 3.763 nm
q^2 N 0.3204 uF/cm2 per nm, q^2 N/2kappa 0.04300 uF/cm2
1/k trap screening length 4.85 nm
tau at gate 1.52e+06 s
rate equation response: time run 0.17587-0.08179j, formula 0.17587-0.08179j
front area integral 0.00000-1.57080j (dimensionless)
C at 100 kHz: Poisson+energy sum 0.968091-0.019888j uF/cm2
C at 100 kHz: admittance equation 0.968091-0.019888j uF/cm2
slope per e-fold, 100 kHz: sensitivity integral -0.012645+0.000827j uF/cm2
slope per e-fold, 100 kHz: differentiated -0.012645+0.000827j uF/cm2
high-frequency limit 0.8588, low-frequency limit 1.6034 uF/cm2
columns: f Hz | front nm | C full, C front | slope/decade full, front |
         G/omega full, front   (all capacitances in uF/cm2)
1e+03 | 2.050 | 1.0323 1.0310 | -0.03524 -0.03516 | 0.02408 0.02398
1e+04 | 1.741 | 0.9986 0.9975 | -0.03203 -0.03195 | 0.02188 0.02180
1e+05 | 1.432 | 0.9681 0.9670 | -0.02912 -0.02904 | 0.01989 0.01981
1e+06 | 1.123 | 0.9403 0.9393 | -0.02645 -0.02638 | 0.01806 0.01799
fitted line slope -0.03061 uF/cm2 per decade
fitted slope / C at 1 MHz -3.26 % per decade
largest misfit / total drop 2.24 %
slope at 1 kHz / slope at 1 MHz 1.332
one-depth traps (1.5-1.7 nm): central frequency 2.868e+04 Hz
  slope 3 decades below, above / centre 2.3e-05, 2.0e-03
  uniform traps, same ratios 1.334, 0.748
bracket at 100 kHz 0.5411, recovered N 2.0088e+19 cm^-3 eV^-1
neglected effects (slope changes at 100 kHz):
sheet density 5.0e+12 cm^-2, oxide field 1.064 MV/cm
rough breakdown field 7.0 MV/cm
barrier tilt: slope change 4.45 %
gate-side traps: slope change 12.16 %
InP mass 0.08 m0, relative permittivity 12.5
Fermi level above subband 0.150 eV = 5.78 kT
layer centroid 4.42 nm, one-subband C_s 2.404 uF/cm2
using that C_s: slope change -8.91 %
capture cross-section implied by tau0 2.1e-17 cm2
leakage conductance 1.5e-07, trap G at 1 kHz 1.5e-04 S/cm2
series resistance 3e-04 ohm cm2: G change at 1 MHz 9.22 %
capture barrier 0.1 eV: tau0 factor 47.9, front shift -0.519 nm
\end{verbatim}
